# Exciton Unbinding under Yukawa Screening and a Debye Mott Density for GaAs: a program that tests the result

```python
# Result under test: an exciton with the screened attraction -exp(-r/lam)/r
# loses its 1s bound state at lam = s_c * a_B with s_c about 0.84, and a
# classical plasma of n electrons and n holes per volume reaches this at
#   n_M = eps kT / (2 e^2 s_c^2 a_B^2).
# Symbols: s = lam/a_B; a_B, Ry = exciton Bohr radius and Rydberg;
# x = r/lam; gamma = decay constant of the bound state times lam,
# so that binding energy / Ry = (gamma/s)^2; z = fugacity of a species.
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn


# ---------- critical screening length: zero-energy shooting ----------
def shoot(s, x_end):
    """Zero-energy solution; returns u, u', integral of w u^2, and all u."""
    def rhs(x, y):
        w = np.exp(-x) / x
        return [y[1], -2 * s * w * y[0], w * y[0]**2]
    x0 = 1e-6
    sol = solve_ivp(rhs, (x0, x_end), [x0 - s * x0**2, 1 - 2 * s * x0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-13)
    return sol.y[0, -1], sol.y[1, -1], sol.y[2, -1], sol.y[0]


def critical_s(x_end):
    return brentq(lambda s: shoot(s, x_end)[1], 0.5, 1.3, xtol=1e-10)


s_c = critical_s(40.0)
u_end, _, w_int, u_all = shoot(s_c, 40.0)
assert np.all(u_all > 0)                       # nodeless: this is 1s
overlap_I = w_int / u_end**2


# ---------- independent road: momentum-space eigenvalue ----------
def half_line_grid(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return (1 + t) / (1 - t), 2 * w / (1 - t)**2


def s_from_gamma(gamma, n=160):
    p, w = half_line_grid(n)
    a, b = p[:, None], p[None, :]
    kern = np.log1p(4 * a * b / ((a - b)**2 + 1)) / np.pi
    scale = np.sqrt(w / (p**2 + gamma**2))
    return 1 / np.linalg.eigvalsh(kern * np.outer(scale, scale))[-1]


s_c_momentum = s_from_gamma(0.0)
assert abs(s_c_momentum - s_c) < 1e-5

# linear law gamma = 2 (s - s_c) I close to threshold
g_small = 0.002
slope_numeric = g_small / (s_from_gamma(g_small) - s_c_momentum)
assert abs(slope_numeric / (2 * overlap_I) - 1) < 0.01


# ---------- binding energies: Slater-basis diagonalization ----------
def binding(s):
    """1s binding energy in Ry from functions u = r exp(-beta r)."""
    beta = np.geomspace(0.03, 8.0, 12)
    b = beta[:, None] + beta[None, :]
    norm = np.sqrt(np.outer(4 * beta**3, 4 * beta**3))
    overlap = norm * 2 / b**3
    ham = norm * (2 * np.outer(beta, beta) / b**3 - 2 / (b + 1 / s)**2)
    return -eigh(ham, overlap, eigvals_only=True)[0]


assert abs(binding(np.inf) - 1) < 1e-4
s_list = [10.0, 5.0, 2.0, 1.0, 0.9]
bind_list = [binding(s) for s in s_list]
for s, eb in zip(s_list, bind_list):
    assert eb > 0
    assert abs(s_from_gamma(s * np.sqrt(eb)) / s - 1) < 2e-3


# one-exponential trial function, expectation value by quadrature
def trial_energy(beta, s):
    kin = quad(lambda r: ((1 - beta * r) * np.exp(-beta * r))**2, 0, 60 / beta)[0]
    pot = quad(lambda r: -2 * r * np.exp(-(2 * beta + 1 / s) * r), 0, 60 / beta)[0]
    return (kin + pot) * 4 * beta**3


def best_trial(s):
    return minimize_scalar(lambda b: trial_energy(b, s), bounds=(0.2, 1.5),
                           method="bounded").fun


s_trial = brentq(best_trial, 0.8, 1.3, xtol=1e-7)
assert abs(s_trial - 1) < 1e-4 and s_trial > s_c

# ---------- gallium arsenide, rough typical parameters ----------
m_e, m_h, eps_r, T = 0.067, 0.5, 12.9, 300.0
luttinger_1 = 7.0
eps = eps_r * C.epsilon_0
a0 = C.physical_constants["Bohr radius"][0]
ry_H = C.physical_constants["Rydberg constant times hc in eV"][0]


def reduced(me, inverse_mh):
    return 1 / (1 / me + inverse_mh)


def bohr(mu_):
    return eps_r / mu_ * a0


def mott(mu_, temp):
    return eps * C.k * temp / (2 * C.e**2 * (s_c * bohr(mu_))**2)


def dos(mass, temp):
    return 2 * (mass * C.m_e * C.k * temp / (2 * np.pi * C.hbar**2))**1.5


mu = reduced(m_e, 1 / m_h)
a_B = bohr(mu)
Ry = ry_H * mu / eps_r**2                       # eV
assert abs(C.hbar**2 / (2 * mu * C.m_e * a_B**2) / C.e / Ry - 1) < 1e-6
kT = C.k * T / C.e                              # eV
n_M = mott(mu, T)
lam_c = s_c * a_B

# ---------- plasma response by fugacity series ----------
J = np.arange(1, 13)
SIGN = (-1.0)**(J + 1)


def fugacity(filling):
    return brentq(lambda z: np.sum(SIGN * z**J / J**1.5) - filling, 0, 1,
                  xtol=1e-14)


def response(z, x):
    """Static response over (N/kT); x = hbar q / sqrt(8 m kT)."""
    total = 0.0
    for j, sg in zip(J, SIGN):
        y = np.sqrt(j) * x
        total = total + sg * z**j / np.sqrt(j) * dawsn(y) / y
    return total


# response from its defining integral over occupied states
for z_test, q_test in [(0.05, 0.7), (0.5, 1.3), (0.5, 4.0)]:
    k = np.linspace(-12, 12, 24000)
    delta = 2 * k * q_test + q_test**2
    f = np.log1p(z_test * np.exp(-k**2))
    f_shift = np.log1p(z_test * np.exp(-(k + q_test)**2))
    direct = np.sum((f - f_shift) / delta) * (k[1] - k[0]) / np.sqrt(np.pi)
    assert abs(direct / response(z_test, q_test / 2) - 1) < 1e-4


def kappa2_debye(n):
    return 2 * n * C.e**2 / (eps * C.k * T)


def kappa2_fermi(n):
    total = 0.0
    for mass in (m_e, m_h):
        fill = n / dos(mass, T)
        total += response(fugacity(fill), 1e-8) / fill
    return kappa2_debye(n) / 2 * total


# screening from the definition: d(density)/d(chemical potential)
def density(eta, mass):
    k_th = np.sqrt(2 * mass * C.m_e * C.k * T) / C.hbar
    return k_th**3 / np.pi**2 * quad(
        lambda y: y**2 / (np.exp(y**2 - eta) + 1), 0, 9,
        epsabs=0, epsrel=1e-10)[0]


def kappa2_definition(n):
    total, h = 0.0, 1e-3
    for mass in (m_e, m_h):
        eta = brentq(lambda v: density(v, mass) / n - 1, -20, 5)
        total += (density(eta + h, mass) - density(eta - h, mass)) / (2 * h)
    return C.e**2 / (eps * C.k * T) * total


n_low = 1e20                                    # m^-3, classical regime
assert abs(kappa2_definition(n_low) / kappa2_debye(n_low) - 1) < 5e-4
assert abs(kappa2_definition(n_M) / kappa2_fermi(n_M) - 1) < 1e-4


# ---------- threshold density with neglected effects restored ----------
def strength(n, level):
    """Largest eigenvalue; the bound state exists when it exceeds 1.
    level 0 Debye, 1 Fermi statistics, 2 also finite wavevector,
    3 also Pauli blocking."""
    p, w = half_line_grid(60)
    a, b = p[:, None], p[None, :]
    k0 = (kappa2_debye(n) if level == 0 else kappa2_fermi(n)) * a_B**2
    kern = np.log1p(4 * a * b / ((a - b)**2 + k0)) / (a * b)
    species = []
    for mass in (m_e, m_h):
        fill = n / dos(mass, T)
        species.append((mass / mu, fill, fugacity(fill)))
    t_red = kT / Ry
    if level >= 2:
        c, wc = np.polynomial.legendre.leggauss(24)
        q2 = (a**2 + b**2)[:, :, None] - 2 * (a * b)[:, :, None] * c
        kq = 0.0
        for ratio, fill, z in species:
            kq = kq + response(z, np.sqrt(q2 / (4 * ratio * t_red))) / fill
        kq = kq * kappa2_debye(n) * a_B**2 / 2
        kern = kern + (2 / (q2 + kq) - 2 / (q2 + k0)) @ wc
    block = np.ones_like(p)
    if level >= 3:
        for ratio, fill, z in species:
            boltz = z * np.exp(-p**2 / (ratio * t_red))
            block = block - boltz / (1 + boltz)
        assert np.all(block > 0)
    scale = np.sqrt(w * block)
    return np.linalg.eigvalsh(kern * np.outer(scale, scale) / np.pi)[-1]


n_level = [n_M * brentq(lambda f: strength(f * n_M, lev) - 1, 0.3, 2.0,
                        xtol=1e-6) for lev in range(4)]
assert abs(n_level[0] / n_M - 1) < 1e-3
assert n_level[0] < n_level[1] < n_level[2] and n_level[3] < n_level[2]

# ---------- further sizes ----------
plasmon = C.hbar * np.sqrt(n_M * C.e**2 / (eps * mu * C.m_e)) / C.e
in_sphere = 2 * n_M * 4 * np.pi / 3 * lam_c**3
mu_avg = reduced(m_e, luttinger_1)
n_avg = mott(mu_avg, T)
s_tenth = 1 / np.sqrt(kappa2_debye(n_M / 10)) / a_B
eb_tenth = binding(s_tenth)
z_e = fugacity(n_M / dos(m_e, T))

print("Threshold of the Yukawa 1s state")
for s in (0.80, 0.84, 0.88):
    print(f"final slope u'(40) at s={s:.2f}: {shoot(s, 40.0)[1]:+.5f}")
for x_end in (5.0, 10.0, 20.0):
    print(f"s_c with cutoff X={x_end:.0f}: {critical_s(x_end):.6f}")
print(f"s_c, shooting, X=40: {s_c:.6f}")
print(f"s_c, momentum space: {s_c_momentum:.6f}")
print(f"1/s_c: {1 / s_c:.5f}")
print(f"s_c, one-exponential trial: {s_trial:.4f}")
print(f"integral I: {overlap_I:.4f}")
print(f"gamma/(s-s_c), formula 2I: {2 * overlap_I:.4f}")
print(f"gamma/(s-s_c), numerical: {slope_numeric:.4f}")
for s, eb in zip(s_list, bind_list):
    print(f"binding at s={s:.1f}: {eb:.5f} Ry")
print("GaAs example (rough typical parameters)")
print(f"electron mass {m_e} m0, hole mass {m_h} m0")
print(f"relative permittivity {eps_r}, T = {T:.0f} K")
print(f"reduced mass: {mu:.5f} m0")
print(f"exciton Bohr radius: {a_B * 1e9:.3f} nm")
print(f"exciton Rydberg: {Ry * 1e3:.3f} meV")
print(f"thermal energy kT: {kT * 1e3:.2f} meV")
print(f"critical screening length: {lam_c * 1e9:.3f} nm")
print(f"Debye Mott density: {n_M * 1e-6:.3e} cm^-3")
print(f"Debye Mott density: {n_M:.3e} m^-3")
print(f"s at n_M/10: {s_tenth:.3f}")
print(f"binding at n_M/10: {eb_tenth * Ry * 1e3:.3f} meV")
print("Neglected effects, added one after another")
names = ["Debye, momentum space", "Fermi statistics",
         "+ finite wavevector", "+ Pauli blocking"]
for name, n in zip(names, n_level):
    print(f"{name}: {n * 1e-6:.3e} cm^-3, ratio {n / n_M:.3f}")
print(f"electron occupation at k=0, n_M: {z_e / (1 + z_e):.3f}")
print(f"carriers in screening sphere: {in_sphere:.2f}")
print(f"plasmon energy at n_M: {plasmon * 1e3:.2f} meV")
print(f"Luttinger parameter (rough): {luttinger_1:.0f}")
print(f"averaged reduced mass: {mu_avg:.5f} m0")
print(f"n_M with averaged mass: {n_avg * 1e-6:.3e} cm^-3")
print(f"ratio to n_M: {n_avg / n_M:.3f}")
for temp in (300.0, 77.0, 10.0):
    n_t = mott(mu, temp)
    print(f"T={temp:.0f} K: n_M={n_t * 1e-6:.2e} cm^-3, "
          f"n_M/N_c={n_t / dos(m_e, temp):.3f}")
print("verified")
```

Output:

```
Threshold of the Yukawa 1s state
final slope u'(40) at s=0.80: +0.02370
final slope u'(40) at s=0.84: -0.00005
final slope u'(40) at s=0.88: -0.02208
s_c with cutoff X=5: 0.842073
s_c with cutoff X=10: 0.839912
s_c with cutoff X=20: 0.839904
s_c, shooting, X=40: 0.839904
s_c, momentum space: 0.839904
1/s_c: 1.19061
s_c, one-exponential trial: 1.0000
integral I: 0.4412
gamma/(s-s_c), formula 2I: 0.8825
gamma/(s-s_c), numerical: 0.8827
binding at s=10.0: 0.81412 Ry
binding at s=5.0: 0.65362 Ry
binding at s=2.0: 0.29623 Ry
binding at s=1.0: 0.02057 Ry
binding at s=0.9: 0.00352 Ry
GaAs example (rough typical parameters)
electron mass 0.067 m0, hole mass 0.5 m0
relative permittivity 12.9, T = 300 K
reduced mass: 0.05908 m0
exciton Bohr radius: 11.554 nm
exciton Rydberg: 4.831 meV
thermal energy kT: 25.85 meV
critical screening length: 9.704 nm
Debye Mott density: 9.785e+16 cm^-3
Debye Mott density: 9.785e+22 m^-3
s at n_M/10: 2.656
binding at n_M/10: 2.043 meV
Neglected effects, added one after another
Debye, momentum space: 9.785e+16 cm^-3, ratio 1.000
Fermi statistics: 1.019e+17 cm^-3, ratio 1.042
+ finite wavevector: 1.038e+17 cm^-3, ratio 1.061
+ Pauli blocking: 7.607e+16 cm^-3, ratio 0.777
electron occupation at k=0, n_M: 0.196
carriers in screening sphere: 0.75
plasmon energy at n_M: 13.31 meV
Luttinger parameter (rough): 7
averaged reduced mass: 0.04561 m0
n_M with averaged mass: 5.831e+16 cm^-3
ratio to n_M: 0.596
T=300 K: n_M=9.79e+16 cm^-3, n_M/N_c=0.225
T=77 K: n_M=2.51e+16 cm^-3, n_M/N_c=0.444
T=10 K: n_M=3.26e+15 cm^-3, n_M/N_c=1.232
verified
```
